# Stress Growth at an Electromigration Diffusivity Step in a Metal Line: a program that tests the result

```python
"""Electromigration stress at the junction of two semi-infinite line segments.

Result under test: S(t) = 2 G (sqrt(k2) - sqrt(k1)) sqrt(t/pi)
  x      position along the electron flow; segment 1: x<0, segment 2: x>0
  S      stress at x=0, tension positive, zero stress at t=0
  k      stress diffusivity D*B*Omega/(kB*T) of each segment
  G      electron-wind drive e*Z*rho*j/Omega, equal in both segments
  B      effective modulus, equal in both segments; Omega atomic volume
Internal units: micrometre, second, MPa.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import erfc

# Chosen model parameters, rough values for a narrow copper line
temperature = 573.0             # K
use_temperature = 378.0         # K
stress_free_temperature = 623.0 # K
current_density = 2.0           # MA/cm2
resistivity = 4.0               # microohm cm
charge_number = 1.0             # magnitude of effective charge
atomic_volume = 0.0118          # nm3
modulus = 20.0                  # GPa
atom_diffusivity = np.array([2e-14, 2e-13])  # cm2/s
activation_energy = 0.9         # eV
vacancy_energy = 1.28           # eV
expansion_mismatch = 14e-6      # 1/K, linear
stress_rise = 100.0             # MPa
hour = 3600.0

thermal_energy = const.k * temperature
omega = atomic_volume * 1e-27
wind_force = (const.e * charge_number * resistivity * 1e-8
              * current_density * 1e10)
G = wind_force / omega * 1e-12                 # MPa/um
omega_over_kT = omega / thermal_energy * 1e6   # 1/MPa
B = modulus * 1e3                              # MPa
D = atom_diffusivity * 1e8                     # um2/s
k = D * B * omega_over_kT                      # um2/s
k1, k2 = k


def ierfc(u):
    return np.exp(-u**2) / np.sqrt(np.pi) - u * erfc(u)


def junction_law(t):
    return 2 * G * (np.sqrt(k2) - np.sqrt(k1)) * np.sqrt(t / np.pi)


def profile_law(x, t):
    diffusivity = np.where(np.asarray(x) > 0, k2, k1)
    return (junction_law(t) * np.sqrt(np.pi)
            * ierfc(np.abs(x) / (2 * np.sqrt(diffusivity * t))))


def unequal_law(t, moduli, drives):
    mobility = D * omega_over_kT               # k/B of each segment
    diffusivity = mobility * np.array(moduli)
    imbalance = mobility[1] * drives[1] - mobility[0] * drives[0]
    return (2 * np.sqrt(t / np.pi) * imbalance
            / np.sum(mobility / np.sqrt(diffusivity)))


def simulate(times, atom_D=D, moduli=(B, B), drives=(G, G),
             half_length=150.0, blocked=False, activation=0.0):
    """Finite-volume atom conservation; returns junction stress, x, stress.

    activation (1/MPa) multiplies D by exp(activation*stress).
    """
    cells = 200
    side = half_length * np.sinh(5 * np.linspace(0, 1, cells + 1)) / np.sinh(5)
    edges = np.concatenate((-side[::-1], side[1:]))
    width = np.diff(edges)
    centre = (edges[1:] + edges[:-1]) / 2
    right = centre > 0
    mobility = np.where(right, atom_D[1], atom_D[0]) * omega_over_kT
    stiffness = np.where(right, moduli[1], moduli[0])
    drive = np.where(right, drives[1], drives[0])
    half_resistance = width / (2 * mobility)
    resistance = half_resistance[1:] + half_resistance[:-1]
    push = (drive * width / 2)[1:] + (drive * width / 2)[:-1]
    end_flux = np.zeros(2) if blocked else (mobility * drive)[[0, -1]]

    def rate(_, stress):
        flux = np.empty(len(edges))
        flux[0], flux[-1] = end_flux
        flux[1:-1] = (np.diff(stress) + push) / resistance
        if activation:
            flux[1:-1] *= np.exp(activation * (stress[1:] + stress[:-1]) / 2)
        return stiffness * np.diff(flux) / width

    times = np.atleast_1d(times)
    run = solve_ivp(rate, (0, times[-1]), np.zeros(len(width)),
                    method="LSODA", t_eval=times, rtol=1e-7, atol=1e-6,
                    lband=1, uband=1)
    assert run.success
    left = cells - 1
    reduced_flux = ((run.y[left + 1] - run.y[left] + push[left])
                    / resistance[left])
    junction = (run.y[left]
                + (reduced_flux / mobility[left] - drive[left])
                * width[left] / 2)
    return junction, centre, run.y[:, -1]


# Symbolic check of the diffusion equation and of the flux balance
xs, ts, a1, a2, g = sp.symbols("x t a1 a2 g", positive=True)


def symbolic_stress(diffusivity):
    u = xs / (2 * sp.sqrt(diffusivity * ts))
    shape = sp.exp(-u**2) / sp.sqrt(sp.pi) - u * sp.erfc(u)
    return 2 * g * (sp.sqrt(a2) - sp.sqrt(a1)) * sp.sqrt(ts) * shape


for a in (a1, a2):
    field = symbolic_stress(a)
    assert sp.simplify(sp.diff(field, ts) - a * sp.diff(field, xs, 2)) == 0
slope1 = -sp.diff(symbolic_stress(a1), xs).subs(xs, 0)  # xs is distance
slope2 = sp.diff(symbolic_stress(a2), xs).subs(xs, 0)
assert sp.simplify(sp.expand(a2 * (g + slope2) - a1 * (g + slope1))) == 0

# Laplace transform of the profile by quadrature, at and away from x=0
for distance in (0.0, 0.7):
    p = 1.3
    transform = quad(lambda t: np.exp(-p * t) * 2 * np.sqrt(t)
                     * ierfc(distance / (2 * np.sqrt(t))), 0, np.inf)[0]
    assert abs(transform - p**-1.5 * np.exp(-distance * np.sqrt(p))) < 1e-6

# Junction law and profile against the conservation simulation
t_end = 100 * hour
rise_time = np.pi / 4 * (stress_rise / (G * (np.sqrt(k2) - np.sqrt(k1))))**2
times = np.array([10 * hour, rise_time, t_end])
assert np.all(np.diff(times) > 0)
simulated, x_cells, stress_cells = simulate(times)
law = junction_law(times)
law_error = np.max(np.abs(simulated / law - 1))
assert law_error < 1e-3
assert abs(simulated[1] / stress_rise - 1) < 1e-3
profile_error = np.max(np.abs(stress_cells - profile_law(x_cells, t_end)))
assert profile_error < 2e-3 * law[-1]

# Atom balance: integral of the profile against the net flux difference
area = (quad(lambda x: float(profile_law(x, t_end)), -150, 0,
             points=[-20], limit=200)[0]
        + quad(lambda x: float(profile_law(x, t_end)), 0, 200,
               points=[50], limit=200)[0])
balance = G * (k2 - k1) * t_end
assert abs(area / balance - 1) < 1e-6

# Reversed current, and nearly immobile upstream segment
reverse = simulate(t_end, drives=(-G, -G))[0][0]
assert reverse < 0 and abs(reverse / law[-1] + 1) < 1e-3
blocked_law = 2 * G * np.sqrt(k2 * t_end / np.pi)
blocked_run = simulate(t_end, atom_D=(1e-6 * D[1], D[1]))[0][0]
# The residual upstream diffusivity itself changes the result by about 0.1 %
assert abs(blocked_run / blocked_law - 1) < 3e-3

# Unequal modulus and unequal drive
mod_pair, drive_pair = (B, 1.2 * B), (G, 0.9 * G)
modulus_case = unequal_law(t_end, mod_pair, (G, G))
drive_case = unequal_law(t_end, (B, B), drive_pair)
assert abs(simulate(t_end, moduli=mod_pair)[0][0] / modulus_case - 1) < 1e-3
assert abs(simulate(t_end, drives=drive_pair)[0][0] / drive_case - 1) < 1e-3

# Stress-dependent diffusivity, activation volume of one atomic volume
active = simulate(t_end, activation=omega_over_kT)[0][0]
active_reverse = simulate(t_end, drives=(-G, -G),
                          activation=omega_over_kT)[0][0]
weak = simulate(t_end, drives=(G / 100, G / 100),
                activation=omega_over_kT)[0][0]
weak_linear = simulate(t_end, drives=(G / 100, G / 100))[0][0]
active_change = active / simulated[-1] - 1
# The correction must vanish as the drive becomes weak
assert abs(weak / weak_linear - 1) < abs(active_change) / 20 + 1e-4

# Blocked ends at finite segment length
finite50 = simulate(t_end, half_length=50.0, blocked=True)[0][0]
finite25 = simulate(t_end, half_length=25.0, blocked=True)[0][0]
assert finite25 < finite50 < simulated[-1]

# Other omitted effects
thermal = [B * 3 * expansion_mismatch * (stress_free_temperature - T)
           for T in (temperature, use_temperature)]
vacancy_storage = (np.exp(-vacancy_energy * const.e / thermal_energy)
                   * B * omega_over_kT)
slowing = (np.exp(activation_energy * const.e / const.k
                  * (1 / use_temperature - 1 / temperature))
           * use_temperature / temperature)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Test temperature", temperature, "K")
show("Current density", current_density, "MA/cm2")
show("Resistivity", resistivity, "microohm cm")
show("Effective charge number, magnitude", charge_number)
show("Atomic volume", atomic_volume, "nm3")
show("Effective modulus", modulus, "GPa")
show("Atomic diffusivity, segment 1", atom_diffusivity[0], "cm2/s")
show("Atomic diffusivity, segment 2", atom_diffusivity[1], "cm2/s")
show("Thermal energy", thermal_energy / const.e, "eV")
show("Wind force", wind_force / const.e * 1e-6, "eV/um")
show("Drive G", G, "MPa/um")
show("Ratio B*Omega/kT", B * omega_over_kT)
show("Stress diffusivity k1", k1, "um2/s")
show("Stress diffusivity k2", k2, "um2/s")
show("sqrt(k1)", np.sqrt(k1), "um/s^0.5")
show("sqrt(k2)", np.sqrt(k2), "um/s^0.5")
show("Junction stress at 10 h, law", law[0], "MPa")
show("Junction stress at 10 h, simulation", simulated[0], "MPa")
show("Junction stress at 100 h, law", law[-1], "MPa")
show("Junction stress at 100 h, simulation", simulated[-1], "MPa")
show("Largest relative error of law", law_error, digits=2)
show("Largest profile difference at 100 h", profile_error, "MPa", 2)
show("Length 2*sqrt(k1*t) at 100 h", 2 * np.sqrt(k1 * t_end), "um")
show("Length 2*sqrt(k2*t) at 100 h", 2 * np.sqrt(k2 * t_end), "um")
show("Stress at x=-10 um, 100 h", float(profile_law(-10.0, t_end)), "MPa")
show("Stress at x=+10 um, 100 h", float(profile_law(10.0, t_end)), "MPa")
show("Integral of stress at 100 h, quadrature", area, "MPa um", 5)
show("G*(k2-k1)*t at 100 h", balance, "MPa um", 5)
show("Chosen stress rise", stress_rise, "MPa")
show("Time to chosen stress rise", rise_time / hour, "h")
show("Reversed current, 100 h, simulation", reverse, "MPa")
show("Blocked-end stress at 100 h, law", blocked_law, "MPa")
show("Junction/blocked-end stress ratio", law[-1] / blocked_law)
show("Modulus 2 raised 20 %, 100 h", modulus_case, "MPa")
show("Drive 2 lowered 10 %, 100 h", drive_case, "MPa")
show("Omega*S/kT at 100 h", omega_over_kT * law[-1], digits=3)
show("Stress-dependent D, 100 h", active, "MPa")
show("Change from stress-dependent D", 100 * active_change, "%", 3)
show("Stress-dependent D, reversed current", active_reverse, "MPa")
show("Blocked ends at 50 um, 100 h", finite50, "MPa")
show("Blocked ends at 25 um, 100 h", finite25, "MPa")
show("Stress-free temperature", stress_free_temperature, "K")
show("Linear expansion mismatch", expansion_mismatch * 1e6, "ppm/K")
show("Thermal stress at test temperature", thermal[0], "MPa", 3)
show("Thermal stress at use temperature", thermal[1], "MPa", 3)
show("Vacancy formation energy", vacancy_energy, "eV")
show("Vacancy storage / elastic storage", vacancy_storage, digits=2)
show("Use temperature", use_temperature, "K")
show("Activation energy", activation_energy, "eV")
show("Slowing factor at use temperature", slowing, digits=3)
show("Time to chosen rise in use",
     slowing * rise_time / const.year, "years", 3)
print("PASS")
```

Printed output:

```
Test temperature: 573 K
Current density: 2 MA/cm2
Resistivity: 4 microohm cm
Effective charge number, magnitude: 1
Atomic volume: 0.0118 nm3
Effective modulus: 20 GPa
Atomic diffusivity, segment 1: 2e-14 cm2/s
Atomic diffusivity, segment 2: 2e-13 cm2/s
Thermal energy: 0.04938 eV
Wind force: 0.0008 eV/um
Drive G: 10.86 MPa/um
Ratio B*Omega/kT: 29.83
Stress diffusivity k1: 5.966e-05 um2/s
Stress diffusivity k2: 0.0005966 um2/s
sqrt(k1): 0.007724 um/s^0.5
sqrt(k2): 0.02443 um/s^0.5
Junction stress at 10 h, law: 38.84 MPa
Junction stress at 10 h, simulation: 38.84 MPa
Junction stress at 100 h, law: 122.8 MPa
Junction stress at 100 h, simulation: 122.8 MPa
Largest relative error of law: 6.3e-05
Largest profile difference at 100 h: 0.005 MPa
Length 2*sqrt(k1*t) at 100 h: 9.269 um
Length 2*sqrt(k2*t) at 100 h: 29.31 um
Stress at x=-10 um, 100 h: 8.506 MPa
Stress at x=+10 um, 100 h: 62.58 MPa
Integral of stress at 100 h, quadrature: 2099.7 MPa um
G*(k2-k1)*t at 100 h: 2099.7 MPa um
Chosen stress rise: 100 MPa
Time to chosen stress rise: 66.29 h
Reversed current, 100 h, simulation: -122.8 MPa
Blocked-end stress at 100 h, law: 179.6 MPa
Junction/blocked-end stress ratio: 0.6838
Modulus 2 raised 20 %, 100 h: 131.5 MPa
Drive 2 lowered 10 %, 100 h: 109.2 MPa
Omega*S/kT at 100 h: 0.183
Stress-dependent D, 100 h: 124.6 MPa
Change from stress-dependent D: 1.45 %
Stress-dependent D, reversed current: -120.6 MPa
Blocked ends at 50 um, 100 h: 121 MPa
Blocked ends at 25 um, 100 h: 86.14 MPa
Stress-free temperature: 623 K
Linear expansion mismatch: 14 ppm/K
Thermal stress at test temperature: 42 MPa
Thermal stress at use temperature: 206 MPa
Vacancy formation energy: 1.28 eV
Vacancy storage / elastic storage: 1.6e-10
Use temperature: 378 K
Activation energy: 0.9 eV
Slowing factor at use temperature: 8e+03
Time to chosen rise in use: 60.5 years
PASS
```
